# Ripple Wavelength and Diffusion Energy: Why the Arrhenius Slope Is Roughly Half: test program

```python
# Result under test: if thermal surface diffusion smooths ion-beam ripples,
#   E_app = -d ln(lambda)/d(1/kT) = (E - kT)/2,
# and if beam-driven athermal smoothing is also present,
#   E = kT + E_app/p,  p = -d ln(lambda)/d ln(J) at fixed temperature.
# lambda: ripple wavelength; E: activation energy of surface mass transport;
# J: ion flux through a plane normal to the beam; B: smoothing coefficient;
# nu: roughening coefficient; a, alpha, beta: depth and widths of deposition.
# Units inside the program: nm, s, eV, K.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

kB = sc.k / sc.e
E = 1.6                       # eV, chosen
D0 = 1.0e11                   # nm^2/s, equals 1e-3 cm^2/s
C = 7.0                       # mobile surface atoms per nm^2
Omega = 0.020                 # nm^3 per atom
gamma_SI = 1.2                # J/m^2
gamma = gamma_SI / sc.e * 1e-18
J0 = 10.0                     # ions/(nm^2 s), equals 1e15 /(cm^2 s)
Y = 1.5                       # atoms removed per ion at this angle
theta = np.radians(45.0)
a, alpha, beta = 2.0, 1.0, 0.8
ion_energy = 750.0            # eV
c, sn, t = np.cos(theta), np.sin(theta), np.tan(theta)

# Gaussian distribution of entry coordinate u in the beam frame
var = 1.0 / (1 / beta**2 + t**2 / alpha**2)
m = a * t * var / alpha**2
u2 = m**2 + var
u3 = m**3 + 3 * m * var
u4 = m**4 + 6 * m**2 * var + 3 * var**2
u5 = m**5 + 10 * m**3 * var + 15 * m * var**2
v0 = Omega * Y * J0 * c
nu = v0 * (a * u2 - t * u3) / (2 * alpha**2 * c**3)
nu_y = v0 * beta**2 * (a - t * m) / (2 * alpha**2 * c)
K = v0 * (a * u4 - t * u5) / (24 * alpha**2 * c**5)

nodes, weights = np.polynomial.hermite.hermgauss(60)
u_nodes = m + np.sqrt(2 * var) * nodes
u_weights = weights / np.sqrt(np.pi)


def erosion_full(q):
    """Nonlocal linear growth rate from erosion at flux J0."""
    f = (a - t * u_nodes) * 2 * np.sin(q * u_nodes / (2 * c))**2
    return v0 * np.sum(u_weights * f) / (alpha**2 * c)


def thermal_B(T):
    return D0 * np.exp(-E / (kB * T)) * C * Omega**2 * gamma / (kB * T)


def direct_growth(kx, ky, amp=0.01):
    """Growth rate from deposition integrated over a corrugated surface."""
    grid = np.arange(-12, 12.01, 0.15)
    dx, dy = np.meshgrid(grid, grid, indexing="ij")
    q2 = kx**2 + ky**2

    def deposited(phase, A):
        x0, y0 = phase * kx / q2, phase * ky / q2
        arg = kx * (x0 + dx) + ky * (y0 + dy)
        h = A * np.cos(arg)
        incoming = c - sn * A * kx * np.sin(arg)
        rx = -dx - a * sn
        ry = -dy
        rz = A * np.cos(phase) - h + a * c
        along = rx * sn - rz * c
        across2 = rx**2 + ry**2 + rz**2 - along**2
        return np.sum(incoming * np.exp(-along**2 / (2 * alpha**2)
                                        - across2 / (2 * beta**2)))

    flat = deposited(0.0, 0.0)
    phases = 2 * np.pi * np.arange(24) / 24
    ht = []
    for phase in phases:
        stretch = np.sqrt(1 + q2 * (amp * np.sin(phase))**2)
        ht.append(-v0 * deposited(phase, amp) / flat * stretch)
    return 2 * np.mean(np.array(ht) * np.cos(phases)) / amp


# Erosion law against direct surface integration
q_short, q_long = 2 * np.pi / 30, 2 * np.pi / 300
direct_short = direct_growth(q_short, 0.0)
err_full = abs(direct_short / erosion_full(q_short) - 1)
err_x = abs(direct_growth(q_long, 0.0) / (nu * q_long**2) - 1)
err_y = abs(direct_growth(0.0, q_long) / (nu_y * q_long**2) - 1)
assert err_full < 1e-3
assert err_x < 2e-3 and err_y < 2e-3
K_numeric = (nu * 0.1**2 - erosion_full(0.1)) / 0.1**4
assert abs(K_numeric / K - 1) < 0.03
assert nu > nu_y > 0

# Capillary smoothing from numerical derivatives of surface energy
T_ref = 850.0
kT_ref = kB * T_ref
N, length = 128, 60.0
step = length / N
shape = np.cos(2 * np.pi * np.arange(N) / N)
amp = 1e-3 * length
H = amp * shape[None, :] + 1j * 1e-20 * np.eye(N)
energy = gamma * np.sum(np.sqrt(step**2 + (np.roll(H, -1, 1) - H)**2), 1)
mu = Omega * energy.imag / 1e-20 / step
mobility = D0 * np.exp(-E / kT_ref) * C / kT_ref
current = -mobility * (np.roll(mu, -1) - mu) / step
ht = -Omega * (current - np.roll(current, 1)) / step
decay = -2 * np.mean(ht * shape) / amp
err_B = abs(decay / (thermal_B(T_ref) * (2 * np.pi / length)**4) - 1)
assert err_B < 3e-3           # second-order spatial differences

# Noise-driven spectrum: its peak against the predicted wavevector
B_ref = thermal_B(T_ref)
q_star = np.sqrt(nu / (2 * B_ref))
R_star = nu**2 / (4 * B_ref)
q_grid = np.linspace(0.21, 1.8, 400) * q_star
rates = (nu * q_grid**2 - B_ref * q_grid**4) / R_star
sol = solve_ivp(lambda time, S: 2 * rates * S + 1, (0, 4),
                np.zeros(q_grid.size), t_eval=[0.5, 4.0],
                rtol=1e-9, atol=1e-12)
assert sol.success
peak_ratios = [q_grid[np.argmax(sol.y[:, i])] / q_star for i in range(2)]
for ratio in peak_ratios:
    assert abs(ratio - 1) <= (q_grid[1] - q_grid[0]) / q_star


def selected(T, J=J0, B_beam=0.0, nonlocal_erosion=True):
    """Wavelength at the numerical maximum of the growth rate."""
    B = thermal_B(T)

    def negative_rate(lnq):
        q = np.exp(lnq)
        er = erosion_full(q) if nonlocal_erosion else nu * q**2
        return -((er - B_beam * q**4) * J / J0 - B * q**4)

    res = minimize_scalar(negative_rate, bounds=(np.log(0.02), np.log(0.6)),
                          method="bounded", options={"xatol": 1e-10})
    assert res.success
    return 2 * np.pi / np.exp(res.x)


# Arrhenius fits over the temperature window
temps = np.array([800.0, 825.0, 850.0, 875.0, 900.0])
inv_kT = 1 / (kB * temps)
lam_local = np.array([selected(T, nonlocal_erosion=False) for T in temps])
lam_full = np.array([selected(T) for T in temps])
lam_formula = 2 * np.pi * np.sqrt(2 * thermal_B(temps) / nu)
assert np.allclose(lam_local, lam_formula, rtol=1e-5)


def fit_energy(values):
    return -np.polyfit(inv_kT, np.log(values), 1)[0]


E_app = fit_energy(lam_local)
E_sqrt = fit_energy(lam_local * np.sqrt(temps))
E_full = fit_energy(lam_full)
kT_mean = 1 / np.mean(inv_kT)
assert abs(E_app - (E - kT_mean) / 2) < 1e-3
assert abs(E_sqrt - E / 2) < 1e-4

# Mixed thermal and beam-driven smoothing, with nonlocal erosion
B_beam = 10.0                 # nm^4/s at flux J0, chosen
lam_mixed = np.array([selected(T, B_beam=B_beam) for T in temps])
E_mixed_fit = fit_energy(lam_mixed)


def local_slopes(B_extra, nonlocal_erosion=True):
    d, g = 0.002, 0.02
    opts = dict(B_beam=B_extra, nonlocal_erosion=nonlocal_erosion)
    cold = selected(T_ref / (1 + d), **opts)
    hot = selected(T_ref / (1 - d), **opts)
    e_slope = -np.log(cold / hot) * kT_ref / (2 * d)
    high = selected(T_ref, J0 * np.exp(g), **opts)
    low = selected(T_ref, J0 * np.exp(-g), **opts)
    return e_slope, -np.log(high / low) / (2 * g)


E_th, p_th = local_slopes(0.0, False)
assert abs(p_th - 0.5) < 1e-4
E_mix, p_mix = local_slopes(B_beam)
fraction = B_ref / (B_ref + B_beam)
E_mix_local, p_mix_local = local_slopes(B_beam, False)
assert abs(E_mix_local - fraction * (E - kT_ref) / 2) < 1e-3
assert abs(p_mix_local - fraction / 2) < 1e-3
E_recovered = kT_ref + E_mix / p_mix
assert abs(E_recovered - E) < 3e-3

# Sizes of neglected effects
emissivity = 0.7
beam_power = J0 * 1e18 * c * ion_energy * sc.e
heating = beam_power / (8 * emissivity * sc.Stefan_Boltzmann * T_ref**3)
heat_shift = selected(T_ref + heating) / selected(T_ref) - 1
double_flux = selected(T_ref, 2 * J0) / selected(T_ref) - 1
gamma_slope = -1e-4           # J/(m^2 K), rough size
gamma_shift = fit_energy(np.sqrt(1 + gamma_slope * (temps - T_ref) / gamma_SI))
growth_time = 4 * thermal_B(temps) / nu**2
slope_limit, rough0 = 0.2, 0.1
linear_time = growth_time * np.log(slope_limit * lam_formula
                                   / (2 * np.pi * rough0))
span = inv_kT[0] - inv_kT[-1]

print(f"Inputs: E = {E:.2f} eV, D0 = {D0*1e-14:.1e} cm2/s, C = {C:.1f} nm^-2")
print(f"Inputs: Omega = {Omega:.3f} nm3, gamma = {gamma_SI:.2f} J/m2")
print(f"Surface energy converted = {gamma:.3f} eV/nm2")
print(f"Inputs: flux = {J0*1e14:.1e} cm^-2 s^-1, yield = {Y:.2f} atoms/ion")
print(f"Inputs: angle = {np.degrees(theta):.0f} deg, ion energy = {ion_energy:.0f} eV")
print(f"Inputs: a = {a:.1f} nm, alpha = {alpha:.1f} nm, beta = {beta:.1f} nm")
print(f"Entry coordinate: mean = {m:.4f} nm, variance = {var:.4f} nm2")
print(f"Flat erosion speed v0 = {v0:.4f} nm/s")
print(f"Roughening nu_x = {nu:.4f} nm2/s, nu_y = {nu_y:.4f} nm2/s")
print(f"Nonlocal quartic coefficient K = {K:.4f} nm4/s")
print(f"Direct erosion check at 30 nm: relative error = {err_full:.1e}")
print(f"Long-wave checks: relative error x = {err_x:.1e}, y = {err_y:.1e}")
print(f"Capillary check: relative error = {err_B:.1e}")
print(f"Spectrum peak/q*: early = {peak_ratios[0]:.4f}, late = {peak_ratios[1]:.4f}")
for i, T in enumerate(temps):
    print(f"T = {T:.0f} K: B = {thermal_B(T):.3f} nm4/s, "
          f"lambda = {lam_formula[i]:.2f} nm, nonlocal = {lam_full[i]:.2f} nm, "
          f"growth time = {growth_time[i]:.0f} s")
print(f"Mean-inverse kT = {kT_mean:.4f} eV")
print(f"Fitted apparent energy = {E_app:.4f} eV, ratio to E = {E_app/E:.4f}")
print(f"Predicted (E-kT)/2 = {(E-kT_mean)/2:.4f} eV")
print(f"Twice fitted energy = {2*E_app:.4f} eV; plus kT = {2*E_app+kT_mean:.4f} eV")
print(f"Fit of lambda*sqrt(T) = {E_sqrt:.4f} eV; doubled = {2*E_sqrt:.4f} eV")
print(f"D ratio 900 K/800 K: true = {np.exp(E*span):.2f}, "
      f"misread slope = {np.exp(E_app*span):.2f}")
print(f"Apparent energy with nonlocal erosion = {E_full:.4f} eV")
print(f"Thermal case at 850 K: E_app = {E_th:.4f} eV, p = {p_th:.4f}")
print(f"Athermal smoothing at reference flux = {B_beam:.1f} nm4/s")
print(f"Thermal fraction at 850 K = {fraction:.4f}")
print(f"Mixed case, fit over 800-900 K = {E_mixed_fit:.4f} eV")
print(f"Mixed case at 850 K: E_app = {E_mix:.4f} eV, p = {p_mix:.4f}")
print(f"Mixed case: 2*E_app+kT = {2*E_mix+kT_ref:.4f} eV")
print(f"Mixed case: recovered E = {E_recovered:.4f} eV, kT = {kT_ref:.4f} eV")
print(f"Beam power = {beam_power:.0f} W/m2, emissivity = {emissivity:.1f} (two faces)")
print(f"Beam heating at fixed heater power = {heating:.2f} K")
print(f"Wavelength change from that heating = {100*heat_shift:.2f} percent")
print(f"Wavelength change on doubling flux at fixed T = {100*double_flux:.2f} percent")
print(f"Assumed d(gamma)/dT = {gamma_slope:.1e} J/(m2 K)")
print(f"Shift of E_app from gamma(T) = {gamma_shift:.4f} eV")
print(f"Linear growth extrapolated beyond its range: amplitude {rough0:.1f} nm to slope {slope_limit:.1f}")
print(f"Time if growth stayed linear: 800 K = {linear_time[0]/60:.1f} min, "
      f"900 K = {linear_time[-1]/60:.1f} min")
print(f"Depth eroded in that extrapolated time: 800 K = {v0*linear_time[0]:.0f} nm, "
      f"900 K = {v0*linear_time[-1]:.0f} nm")
print("verified")
```

It prints:

```
Inputs: E = 1.60 eV, D0 = 1.0e-03 cm2/s, C = 7.0 nm^-2
Inputs: Omega = 0.020 nm3, gamma = 1.20 J/m2
Surface energy converted = 7.490 eV/nm2
Inputs: flux = 1.0e+15 cm^-2 s^-1, yield = 1.50 atoms/ion
Inputs: angle = 45 deg, ion energy = 750 eV
Inputs: a = 2.0 nm, alpha = 1.0 nm, beta = 0.8 nm
Entry coordinate: mean = 0.7805 nm, variance = 0.3902 nm2
Flat erosion speed v0 = 0.2121 nm/s
Roughening nu_x = 0.1829 nm2/s, nu_y = 0.1171 nm2/s
Nonlocal quartic coefficient K = 0.0290 nm4/s
Direct erosion check at 30 nm: relative error = 9.4e-06
Long-wave checks: relative error x = 7.0e-05, y = 7.0e-05
Capillary check: relative error = 4.2e-04
Spectrum peak/q*: early = 0.9990, late = 0.9990
T = 800 K: B = 2.533 nm4/s, lambda = 33.07 nm, nonlocal = 33.26 nm, growth time = 303 s
T = 825 K: B = 4.962 nm4/s, lambda = 46.29 nm, nonlocal = 46.42 nm, growth time = 593 s
T = 850 K: B = 9.337 nm4/s, lambda = 63.49 nm, nonlocal = 63.59 nm, growth time = 1117 s
T = 875 K: B = 16.930 nm4/s, lambda = 85.49 nm, nonlocal = 85.57 nm, growth time = 2025 s
T = 900 K: B = 29.676 nm4/s, lambda = 113.19 nm, nonlocal = 113.24 nm, growth time = 3549 s
Mean-inverse kT = 0.0731 eV
Fitted apparent energy = 0.7635 eV, ratio to E = 0.4772
Predicted (E-kT)/2 = 0.7634 eV
Twice fitted energy = 1.5269 eV; plus kT = 1.6001 eV
Fit of lambda*sqrt(T) = 0.8000 eV; doubled = 1.6000 eV
D ratio 900 K/800 K: true = 13.18, misread slope = 3.42
Apparent energy with nonlocal erosion = 0.7603 eV
Thermal case at 850 K: E_app = 0.7634 eV, p = 0.5000
Athermal smoothing at reference flux = 10.0 nm4/s
Thermal fraction at 850 K = 0.4829
Mixed case, fit over 800-900 K = 0.3564 eV
Mixed case at 850 K: E_app = 0.3680 eV, p = 0.2411
Mixed case: 2*E_app+kT = 0.8093 eV
Mixed case: recovered E = 1.6000 eV, kT = 0.0732 eV
Beam power = 850 W/m2, emissivity = 0.7 (two faces)
Beam heating at fixed heater power = 4.36 K
Wavelength change from that heating = 5.44 percent
Wavelength change on doubling flux at fixed T = -29.18 percent
Assumed d(gamma)/dT = -1.0e-04 J/(m2 K)
Shift of E_app from gamma(T) = -0.0026 eV
Linear growth extrapolated beyond its range: amplitude 0.1 nm to slope 0.2
Time if growth stayed linear: 800 K = 11.9 min, 900 K = 212.0 min
Depth eroded in that extrapolated time: 800 K = 151 nm, 900 K = 2698 nm
verified
```
